\section*{Problem}

A crystal has $N$ primitive cells, labelled $l$, in a supercell with periodic boundary conditions. Cell labels are added modulo the supercell. The nucleus $k$ of cell $l$ has mass $M_k$ and rest position $\mathbf R(l)+\boldsymbol\tau(k)$, and $\mathbf u(lk)$ is its displacement from there. Cartesian components carry the indices $a,b$.

The premises are:
\begin{enumerate}
\item The nuclei move classically in a potential energy $U$ of the supercell, which depends on their positions alone and is three times continuously differentiable near the rest configuration.
\item $U$ is unchanged when like nuclei are exchanged, when all nuclei are shifted by the same vector, and when all are rotated or reflected by an operation that maps the lattice of supercells onto itself.
\item In the rest configuration the force on every nucleus vanishes.
\end{enumerate}

(a) Expand $U$ to second order. (b) Prove the exchange symmetry of the force constants and find the equations of motion. (c) Prove that the force constants depend on the cells through $l'-l$ alone. (d) Find the sum rule that fixes the self-term. (e) Find the nearest-neighbour blocks of diamond-structure silicon. (f) Evaluate the forces when one Si nucleus is displaced by 0.01 \AA{} along $x$. Blocks between different nuclei beyond nearest neighbours are set to zero in this model, and its off-diagonal constant is assumed to be $\beta=$ 2.5 eV/\AA$^2$.

\section*{Solution}

\subsection*{(a) Expansion of the potential [4 marks]}

Fix a displacement pattern $\mathbf u$ and scale it by a number $s$. The function $g(s)=U(s\mathbf u)$ depends on one variable, and Taylor's theorem gives, for some $\theta$ between 0 and 1,
\begin{equation}
g(1)=g(0)+g'(0)+\tfrac12 g''(0)+\tfrac16 g'''(\theta).
\label{eq:taylor}
\end{equation}
By the chain rule,
\begin{equation}
g'(0)=\sum_{lka}\left.\frac{\partial U}{\partial u_a(lk)}\right|_0u_a(lk),
\qquad
g''(0)=\sum_{lka}\sum_{l'k'b}\Phi_{ab}(lk,l'k')\,u_a(lk)\,u_b(l'k'),
\end{equation}
where the force constants are defined by
\begin{equation}
\Phi_{ab}(lk,l'k')=\left.\frac{\partial^2U}{\partial u_a(lk)\,\partial u_b(l'k')}\right|_0 .
\label{eq:def}
\end{equation}
The first derivatives at zero displacement are the negative forces in the rest configuration. They vanish by premise 3, so $g'(0)=0$. The last term of \eqref{eq:taylor} is of third order in the displacements. The harmonic approximation drops it, and with $U_0=g(0)$
\begin{equation}
U=U_0+\frac12\sum_{lka}\sum_{l'k'b}\Phi_{ab}(lk,l'k')\,u_a(lk)\,u_b(l'k').
\label{eq:harm}
\end{equation}

\subsection*{(b) Exchange symmetry and equations of motion [4 marks]}

The second derivatives of $U$ are continuous, so by Schwarz's theorem the order of differentiation in \eqref{eq:def} can be reversed:
\begin{equation}
\Phi_{ab}(lk,l'k')=\Phi_{ba}(l'k',lk).
\label{eq:exchange}
\end{equation}
Newton's law reads $M_k\ddot u_a(lk)=-\partial U/\partial u_a(lk)$. In \eqref{eq:harm} the variable $u_a(lk)$ occurs once through the first factor and once through the second, so the product rule gives
\begin{equation}
\frac{\partial U}{\partial u_a(lk)}
=\frac12\sum_{l'k'b}\left[\Phi_{ab}(lk,l'k')+\Phi_{ba}(l'k',lk)\right]u_b(l'k').
\end{equation}
By \eqref{eq:exchange} the two terms in the bracket are equal. Their sum cancels the factor $\tfrac12$, and
\begin{equation}
M_k\ddot u_a(lk)=-\sum_{l'k'b}\Phi_{ab}(lk,l'k')\,u_b(l'k').
\label{eq:eom}
\end{equation}
Thus $-\Phi_{ab}(lk,l'k')$ is the force along $a$ on nucleus $(lk)$ per unit displacement of nucleus $(l'k')$ along $b$.

\subsection*{(c) Lattice translations [4 marks]}

From a pattern $\mathbf u$ form the pattern $\mathbf u'(lk)=\mathbf u(l-m,k)$, where $m$ labels a lattice vector $\mathbf R(m)$. Since $\mathbf R(l)=\mathbf R(l-m)+\mathbf R(m)$ up to a supercell vector, the new positions are
\begin{equation}
\mathbf R(l)+\boldsymbol\tau(k)+\mathbf u'(lk)
=\left[\mathbf R(l-m)+\boldsymbol\tau(k)+\mathbf u(l-m,k)\right]+\mathbf R(m).
\end{equation}
The bracket is the position of the like nucleus $(l-m,k)$ in the old pattern. The new configuration is therefore the old one shifted by $\mathbf R(m)$, with like nuclei relabelled, and premise 2 gives $U(\mathbf u')=U(\mathbf u)$.

Differentiate both sides with respect to $u_a(lk)$ and $u_b(l'k')$ at zero displacement. On the left these variables are the displacements of the nuclei $(l+m,k)$ and $(l'+m,k')$, so
\begin{equation}
\Phi_{ab}(l+m\,k,\;l'+m\,k')=\Phi_{ab}(lk,l'k').
\end{equation}
The choice $m=-l$, together with \eqref{eq:exchange}, yields
\begin{equation}
\boxed{\;\Phi_{ab}(lk,l'k')=\Phi_{ba}(l'k',lk)=\Phi_{ab}(0k,(l'-l)k')\;}
\label{eq:result}
\end{equation}

\subsection*{(d) Sum rule [2 marks]}

Displace every nucleus by the same vector $\mathbf w$. By premise 2 the forces stay as they were in the rest configuration, namely zero:
\begin{equation}
\left.\frac{\partial U}{\partial u_a(lk)}\right|_{\mathbf u=\mathbf w}=0
\quad\text{for every }\mathbf w.
\end{equation}
The derivative of this equation with respect to $w_b$ at $\mathbf w=0$ is
\begin{equation}
\sum_{l'k'}\Phi_{ab}(lk,l'k')=0.
\label{eq:sum}
\end{equation}
The self-term $\Phi_{ab}(lk,lk)$ is therefore minus the sum of all other blocks in its row.

\subsection*{(e) Diamond-structure silicon [7 marks]}

\textbf{Geometry.} Let the cubic edge be $4d$. The primitive vectors are $\mathbf t_1=2d(0,1,1)$, $\mathbf t_2=2d(1,0,1)$ and $\mathbf t_3=2d(1,1,0)$, and the basis is $\boldsymbol\tau(1)=0$, $\boldsymbol\tau(2)=d(1,1,1)$. The supercell has the edges $L\mathbf t_1,L\mathbf t_2,L\mathbf t_3$ with $L\ge2$. The nearest neighbours of nucleus $(01)$ are the nuclei 2 in the cells at $0,-\mathbf t_1,-\mathbf t_2,-\mathbf t_3$. They lie at $d\,\mathbf s_j$ with
\begin{equation}
\mathbf s_0=(1,1,1),\quad \mathbf s_1=(1,-1,-1),\quad
\mathbf s_2=(-1,1,-1),\quad \mathbf s_3=(-1,-1,1).
\end{equation}

\textbf{Effect of a symmetry operation.} Let an operation with orthogonal matrix $S$ map the crystal and its lattice of supercells onto themselves and carry the rest position of $(lk)$ to that of $(\bar l\bar k)$. The pattern $\bar{\mathbf u}(\bar l\bar k)=S\,\mathbf u(lk)$ has the same energy as $\mathbf u$. The quadratic forms \eqref{eq:harm} of the two patterns agree for every $\mathbf u$, and a quadratic form determines its symmetric matrix, so the $3\times3$ blocks obey
\begin{equation}
\Phi(\bar l\bar k,\bar l'\bar k')=S\,\Phi(lk,l'k')\,S^{T}.
\label{eq:point}
\end{equation}
Forces in the rest configuration transform likewise, $\mathbf F(\bar l\bar k)=S\,\mathbf F(lk)$.

\textbf{Premise 3 holds.} The twofold rotations $S_1=\mathrm{diag}(1,-1,-1)$, $S_2=\mathrm{diag}(-1,1,-1)$ and $S_3=\mathrm{diag}(-1,-1,1)$ about nucleus $(01)$ map the face-centred lattice onto itself and carry $\boldsymbol\tau(2)$ to $\boldsymbol\tau(2)-\mathbf t_j$, so they are symmetry operations. Invariance under $S_1$ requires $F_y=F_z=0$, and invariance under $S_2$ requires $F_x=0$. The inversion $\mathbf r\to\boldsymbol\tau(2)-\mathbf r$ exchanges nuclei $(01)$ and $(02)$, so the force on $(02)$ vanishes too. Lattice translations extend this to all cells.

\textbf{Bond along $\mathbf s_0$.} Every permutation of $x,y,z$ is a symmetry operation that leaves both $(01)$ and $(02)$ in place. By \eqref{eq:point} the cyclic permutations make the three diagonal elements equal, and also $\Phi_{xy}=\Phi_{yz}=\Phi_{zx}$ and $\Phi_{yx}=\Phi_{zy}=\Phi_{xz}$. The exchange of $x$ and $y$ makes these two sets equal. Two constants remain:
\begin{equation}
\Phi(01,02)=-A_0,\qquad
A_0=\begin{pmatrix}\alpha&\beta&\beta\\ \beta&\alpha&\beta\\ \beta&\beta&\alpha\end{pmatrix}.
\label{eq:block}
\end{equation}

\textbf{Other bonds.} The rotation $S_j$ carries the bond $\mathbf s_0$ to $\mathbf s_j$. By \eqref{eq:point} the block of bond $j$ is $-A_j$ with $A_j=S_jA_0S_j$, that is,
\begin{equation}
(A_j)_{aa}=\alpha,\qquad (A_j)_{ab}=\beta\,s_{j,a}\,s_{j,b}\quad(a\ne b).
\label{eq:bonds}
\end{equation}

\textbf{Self-term.} For $a\neq b$ the products $s_{j,a}s_{j,b}$ are $+1$ for two bonds and $-1$ for the other two, so they sum to zero. With $\mathbf 1$ the unit matrix, the sum rule \eqref{eq:sum} gives
\begin{equation}
\Phi(01,01)=\sum_{j=0}^{3}A_j=4\alpha\,\mathbf 1 .
\label{eq:self}
\end{equation}
By \eqref{eq:exchange} nucleus $(02)$ has the same four symmetric blocks with its neighbours, so $\Phi(02,02)=4\alpha\,\mathbf 1$ as well.

\textbf{Link to a frequency.} Let all nuclei 1 move by $\mathbf v(t)$ and all nuclei 2 by $-\mathbf v(t)$, with common mass $M$. Equation \eqref{eq:eom} for a nucleus 1 becomes
\begin{equation}
M\ddot{\mathbf v}=-\Bigl[4\alpha\,\mathbf v+\sum_{j}(-A_j)(-\mathbf v)\Bigr]=-8\alpha\,\mathbf v,
\end{equation}
and a nucleus 2 gives the same equation. Hence $\omega^2=8\alpha/M$ for every direction of $\mathbf v$. With the wavenumber $\tilde\nu=\omega/(2\pi c)$,
\begin{equation}
\alpha=\frac{M\omega^2}{8}=\frac{\pi^2c^2\tilde\nu^2M}{2}.
\label{eq:alpha}
\end{equation}

\subsection*{(f) Numerical illustration [4 marks]}

The compiled TO wavenumber of Si, 517 cm$^{-1}$ at 300 K (Ioffe Institute), is assigned to the mode of part (e). With $M=$ 28.085 amu, equation \eqref{eq:alpha} gives
\begin{equation}
\alpha=3.45\ \text{eV/\AA}^2 .
\end{equation}

Displace nucleus $(01)$ by $u=$ 0.01 \AA{} along $x$ and hold all others at rest. By \eqref{eq:eom} and \eqref{eq:self} the force on it points along $-x$ and has the magnitude
\begin{equation}
4\alpha u=138\ \text{meV/\AA}.
\end{equation}
By \eqref{eq:exchange} and \eqref{eq:bonds} the force on neighbour $j$ is
\begin{equation}
\mathbf F_j=A_j\,(u,0,0)^T=u\,(\alpha,\ \beta s_{j,x}s_{j,y},\ \beta s_{j,x}s_{j,z})^T .
\end{equation}
Its $x$ component is $\alpha u=$ 34.5 meV/\AA{} for all four neighbours. The $y$ and $z$ components have the magnitude $\beta u=$ 25.0 meV/\AA, and for the neighbour at $d(1,1,1)$ both are positive. Summed over the four neighbours, the transverse components cancel and the $x$ components give $4\alpha u$, which balances the force on the displaced nucleus.

The energy follows from \eqref{eq:harm}, where the self-term alone contributes:
\begin{equation}
U-U_0=\tfrac12\,(4\alpha)\,u^2=2\alpha u^2=0.690\ \text{meV}.
\end{equation}

The exchange symmetry can be read off the same numbers. If instead nucleus $(02)$ is displaced by $u$ along $y$, the force along $x$ on nucleus $(01)$ is $-\Phi_{xy}(01,02)\,u=\beta u=$ 25.0 meV/\AA. This equals the force along $y$ on nucleus $(02)$ when $(01)$ is displaced by $u$ along $x$, as \eqref{eq:result} requires. The values that contain $\beta$ belong to the model with its assumed constant.